# Callaway's thermal conductivity with normal and resistive phonon scattering: test program

```python
# Callaway conductivity of an isotropic Debye crystal (three branches, speed v):
#   kappa = (C v^2/3) [ <tc> + <tc/tN>^2 / <tc/(tN tR)> ],  1/tc = 1/tR + 1/tN
# tR, tN: resistive and normal relaxation times; C: heat capacity per volume;
# <f>: average over frequency weighted with the spectral heat capacity.
# Claim: kappa diverges when the mean resistive rate <1/tR> goes to zero.
# The formula is tested against a direct solution of the Boltzmann equation that
# keeps the full drifting Planck function and finds the drift by root search.
# SI units inside; LiF-like parameters are rough round values.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.optimize import brentq

v = 5.0e3            # sound speed, m/s
theta = 700.0        # Debye temperature, K
width = 5.0e-3       # rod width, m
A_point = 1.0e-45    # point-defect rate / omega^4, s^3
B_umk = 5.0e-19      # umklapp prefactor, s/K
B_norm = 5.0e-23     # normal rate / (omega^2 T^3), s/K^3
T0 = 20.0            # temperature, K
G = 10.0             # temperature gradient, K/m

node, weight = np.polynomial.legendre.leggauss(400)
node, weight = (node + 1) / 2, weight / 2
mu, wmu = np.polynomial.legendre.leggauss(8)


def grid(T):
    """Frequencies up to the Debye cutoff, crowded toward zero."""
    top = kB * theta / hbar
    return top * node**2, 2 * top * node * weight


def spectral_heat(T, speed=v, count=3):
    om, dom = grid(T)
    half = hbar * om / (2 * kB * T)
    return count * om**2 / (2 * np.pi**2 * speed**3) * kB * (half / np.sinh(half))**2 * dom


def rates(T):
    om, _ = grid(T)
    wall = np.full_like(om, v / width)
    point = A_point * om**4
    umk = B_umk * om**2 * T * np.exp(-theta / (3 * T))
    return wall, point, umk, B_norm * om**2 * T**3


def callaway(c, rR, rN):
    """Direct part and drift part of the conductivity."""
    tc = 1 / (rR + rN)
    direct = v**2 / 3 * np.sum(c * tc)
    drift = v**2 / 3 * np.sum(c * tc * rN)**2 / np.sum(c * tc * rN * rR)
    return direct, drift


def callaway_speeds(T, rR, rN, speeds, counts):
    """Extension to branches of unequal speed sharing one drift velocity."""
    tc = 1 / (rR + rN)
    a = b = d = 0.0
    for s, g in zip(speeds, counts):
        c = spectral_heat(T, s, g)
        a += np.sum(c * s**2 * tc)
        b += np.sum(c * tc * rN)
        d += np.sum(c * tc * rN * rR / s**2)
    return (a + b**2 / d) / 3


def boltzmann(T, rR, rN, speeds=(v,), counts=(3,), dt=np.inf, old=0.0):
    """One implicit time step (dt = inf: steady state) of the Boltzmann equation.
    Returns heat flux / (-gradient), drift speed and the distribution."""
    om, dom = grid(T)
    w, dw = om[None, :, None], dom[None, :, None]
    R, N = rR[None, :, None], rN[None, :, None]
    m, wm = mu[None, None, :], wmu[None, None, :]
    s = np.array(speeds)[:, None, None]
    g = np.array(counts)[:, None, None]
    modes = g * w**2 * dw * wm / (4 * np.pi**2 * s**3)

    def planck(temp, u=0.0):
        return 1 / np.expm1(hbar * w * (1 - u * m / s) / (kB * temp))

    h = 1e-4 * T
    slope = (planck(T + h) - planck(T - h)) / (2 * h)
    n0 = planck(T)

    def distribution(u):
        return (old / dt - s * m * G * slope + R * n0 + N * planck(T, u)) / (1 / dt + R + N)

    def momentum_loss(u):
        return np.sum(modes * w / s * m * N * (distribution(u) - planck(T, u)))

    u = brentq(momentum_loss, -300.0, 300.0, xtol=1e-11)
    n = distribution(u)
    return -np.sum(modes * hbar * w * s * m * n) / G, u, n


# ---------- example at T0 ----------
c = spectral_heat(T0)
C = np.sum(c)
om, dom = grid(T0)
wall, point, umk, rN = rates(T0)
rR = wall + point + umk
tc = 1 / (rR + rN)


def mean(f):
    return np.sum(c * f) / C


unit = C * v**2 / 3
k1, k2 = callaway(c, rR, rN)
kappa = k1 + k2
beta = mean(tc * rN) / mean(tc * rN * rR)

# heat capacity against the low-temperature Debye law
assert abs(C / (2 * np.pi**2 / 5 * kB * (kB * T0 / (hbar * v))**3) - 1) < 1e-7

# conductivity and drift speed against the direct solution
# (tolerance: the direct solution is nonlinear in the small ratio u/v)
k_direct, u_direct, _ = boltzmann(T0, rR, rN)
assert abs(k_direct / kappa - 1) < 1e-5
u_formula = -beta * v**2 * G / T0
assert abs(u_direct / u_formula - 1) < 1e-5

# a constant resistive time makes normal scattering irrelevant
flat = np.full_like(om, 2.0e7)
assert abs(boltzmann(T0, flat, rN)[0] / (unit / 2.0e7) - 1) < 1e-5

# two-sided bound, on the example and on random spectra
lower, upper = unit / mean(rR), unit * mean(1 / rR)
assert lower < kappa < upper
rng = np.random.default_rng(3)
for _ in range(300):
    cr = rng.random(30)
    a, b = 10**rng.uniform(-3, 3, (2, 30))
    total = sum(callaway(cr, a, b)) * 3 / v**2
    assert np.sum(cr)**2 / np.sum(cr * a) <= total * (1 + 1e-10)
    assert total <= np.sum(cr / a) * (1 + 1e-10)

# all resistive rates scaled by a tiny factor: leading law and finite remainder
# (corrections fall as the square root of the factor, from the lowest frequencies)
tiny = 1e-8
d1, d2 = callaway(c, tiny * rR, rN)
remainder = unit * mean((1 - rR / mean(rR))**2 / rN)
limit_direct = unit * mean(1 / rN)
assert abs((d1 + d2) * tiny / lower - 1) < 1e-5
assert abs((d1 + d2 - lower / tiny) / remainder - 1) < 5e-3
assert abs(d1 / limit_direct - 1) < 5e-3

# normal rate sent to zero: only the resistive average survives
e1, e2 = callaway(c, rR, 1e-9 * rN)
assert e2 < 1e-5 * e1 and abs(e1 / upper - 1) < 1e-5

# no resistance at all: the flux grows linearly in time, no steady state
step, growth = 5.0e-8, []
n = 1 / np.expm1(hbar * om / (kB * T0))[None, :, None] * np.ones((1, 1, mu.size))
for i in range(1, 41):
    apparent, _, n = boltzmann(T0, 0 * rR, rN, dt=step, old=n)
    if i in (10, 20, 40):
        growth.append((i * step, apparent))
        assert abs(apparent / (unit * i * step) - 1) < 1e-3

# ---------- neglected effects ----------
vL = 7.0e3
vT = (2 / (3 / v**3 - 1 / vL**3))**(1 / 3)     # keeps the heat capacity
k_two = callaway_speeds(T0, rR, rN, (vL, vT), (1, 2))
k_two_direct = boltzmann(T0, rR, rN, (vL, vT), (1, 2))[0]
assert abs(k_two_direct / k_two - 1) < 1e-5
k_nowall = sum(callaway(c, point + umk, rN))
k_half = sum(callaway(c, rR, rN / 2))
k_double = sum(callaway(c, rR, 2 * rN))
share = c * tc * (1 + beta * rN)
om_heat = np.sum(share * om) / np.sum(share)
om_max = 2 / np.pi * kB * theta / hbar         # top of a sine dispersion curve
v_loss = 1 - np.sqrt(1 - (om_heat / om_max)**2)

# ---------- output ----------
print("INPUT (rough LiF-like values)")
print(f"sound speed {v/1e3:.1f} km/s, Debye temperature {theta:.0f} K, width {width*1e3:.1f} mm")
print(f"point-defect coefficient {A_point:.1e} s^3, umklapp {B_umk:.1e} s/K")
print(f"normal coefficient {B_norm:.1e} s/K^3, gradient {G:.0f} K/m")
x4 = 4 * kB * T0 / hbar
print(f"RATES at T = {T0:.0f} K and hbar omega = 4 kT, omega = {x4:.3e} rad/s")
for name, r in (("walls", wall), ("point defects", point), ("umklapp", umk), ("normal", rN)):
    print(f"  {name}: {np.interp(x4, om, r)/1e6:.4f} per us")
print(f"RESULT at T = {T0:.0f} K")
print(f"heat capacity C: {C:.1f} J/(m^3 K)")
print(f"C v^2/3: {unit:.4e} W/(m K s)")
print(f"<tc>: {mean(tc)*1e9:.3f} ns")
print(f"<tc/tN>: {mean(tc*rN):.5f}")
print(f"<tc/(tN tR)>: {mean(tc*rN*rR)/1e6:.4f} per us")
print(f"beta: {beta*1e9:.3f} ns")
print(f"direct part of kappa: {k1:.1f} W/(m K)")
print(f"drift part of kappa: {k2:.1f} W/(m K)")
print(f"kappa: {kappa:.1f} W/(m K) = {kappa/100:.2f} W/(cm K)")
print(f"kappa, direct Boltzmann solution: {k_direct:.1f} W/(m K)")
print(f"drift speed, formula and direct: {u_formula:.5f}, {u_direct:.5f} m/s")
print(f"<1/tR>: {mean(rR)/1e6:.3f} per us, <tR>: {mean(1/rR)*1e9:.2f} ns")
print(f"lower and upper bound: {lower:.1f}, {upper:.1f} W/(m K)")
print("TEMPERATURES: T (K), direct, drift, total in W/(m K)")
for T in (10.0, 20.0, 40.0):
    w_, p_, u_, n_ = rates(T)
    a, b = callaway(spectral_heat(T), w_ + p_ + u_, n_)
    print(f"  {T:.0f}  {a:.1f}  {b:.1f}  {a+b:.1f}")
print("RESISTIVE RATES TIMES eps: eps, direct, drift, total, lower bound, W/(m K)")
for eps in (1.0, 1e-1, 1e-2, 1e-3, 1e-4):
    a, b = callaway(c, eps * rR, rN)
    print(f"  {eps:.0e}  {a:.1f}  {b:.1f}  {a+b:.1f}  {lower/eps:.1f}")
print(f"limit of direct part: {limit_direct:.1f} W/(m K)")
print(f"limit of total minus lower bound: {remainder:.1f} W/(m K)")
print("NO RESISTANCE: time (us), flux/(-gradient) marched, formula, W/(m K)")
for t, a in growth:
    print(f"  {t*1e6:.1f}  {a:.1f}  {unit*t:.1f}")
print("NEGLECTED EFFECTS at 20 K")
print(f"speeds {vL/1e3:.2f} and {vT/1e3:.2f} km/s: kappa {k_two:.1f} W/(m K), {100*(k_two/kappa-1):+.1f} %")
print(f"walls removed: kappa {k_nowall:.1f} W/(m K), {100*(k_nowall/kappa-1):+.1f} %")
print(f"normal rate halved: {100*(k_half/kappa-1):+.1f} %, doubled: {100*(k_double/kappa-1):+.1f} %")
print(f"mean heat-carrying hbar omega/kT: {hbar*om_heat/(kB*T0):.3f}")
print(f"group-velocity loss there, sine dispersion: {100*v_loss:.2f} %")
print(f"drift speed / sound speed: {abs(u_formula)/v:.2e}")
print("done: every assertion held")
```

Printed output:

```
INPUT (rough LiF-like values)
sound speed 5.0 km/s, Debye temperature 700 K, width 5.0 mm
point-defect coefficient 1.0e-45 s^3, umklapp 5.0e-19 s/K
normal coefficient 5.0e-23 s/K^3, gradient 10 K/m
RATES at T = 20 K and hbar omega = 4 kT, omega = 1.047e+13 rad/s
  walls: 1.0000 per us
  point defects: 12.0420 per us
  umklapp: 0.0094 per us
  normal: 43.8840 per us
RESULT at T = 20 K
heat capacity C: 7827.9 J/(m^3 K)
C v^2/3: 6.5232e+10 W/(m K s)
<tc>: 30.884 ns
<tc/tN>: 0.69558
<tc/(tN tR)>: 33.5911 per us
beta: 20.707 ns
direct part of kappa: 2014.7 W/(m K)
drift part of kappa: 939.6 W/(m K)
kappa: 2954.2 W/(m K) = 29.54 W/(cm K)
kappa, direct Boltzmann solution: 2954.2 W/(m K)
drift speed, formula and direct: -0.25884, -0.25884 m/s
<1/tR>: 74.277 per us, <tR>: 156.13 ns
lower and upper bound: 878.2, 10185.0 W/(m K)
TEMPERATURES: T (K), direct, drift, total in W/(m K)
  10  2598.7  648.4  3247.2
  20  2014.7  939.6  2954.2
  40  662.8  472.1  1134.9
RESISTIVE RATES TIMES eps: eps, direct, drift, total, lower bound, W/(m K)
  1e+00  2014.7  939.6  2954.2  878.2
  1e-01  2715.1  9101.9  11817.0  8782.3
  1e-02  2923.3  88226.9  91150.2  87823.4
  1e-03  2984.9  878647.4  881632.3  878234.0
  1e-04  3003.9  8782753.8  8785757.7  8782339.6
limit of direct part: 3012.6 W/(m K)
limit of total minus lower bound: 3426.6 W/(m K)
NO RESISTANCE: time (us), flux/(-gradient) marched, formula, W/(m K)
  0.5  32616.2  32616.2
  1.0  65232.4  65232.4
  2.0  130464.7  130464.7
NEGLECTED EFFECTS at 20 K
speeds 7.00 and 4.56 km/s: kappa 2792.6 W/(m K), -5.5 %
walls removed: kappa 3748.9 W/(m K), +26.9 %
normal rate halved: +40.4 %, doubled: -28.7 %
mean heat-carrying hbar omega/kT: 3.033
group-velocity loss there, sine dispersion: 0.93 %
drift speed / sound speed: 5.18e-05
done: every assertion held
```
